# Born, Szigeti and Callen effective charges from macroscopic and Lorentz fields: verification in Python

```python
"""Born, Szigeti and Callen effective charges of a cubic diatomic crystal.

Result under test (Rydberg units: hbar = 1, e^2 = 2, m_e = 1/2; Gaussian fields):
    Z_B^2 = M V eps_inf (w_LO^2 - w_TO^2) / (4 pi e^2)
    Z_S   = 3 Z_B / (eps_inf + 2),   Z_C = Z_B / eps_inf
M: reduced mass (unit 2 m_e), V: cell volume (bohr^3), w: frequencies (Ry),
eps_inf / eps_0: permittivity with clamped / relaxed ions, at fixed strain.
Z_B, Z_S, Z_C: polarization per displacement, times V/e, at zero macroscopic
field, zero Lorentz field and zero displacement field D.
The formulas are tested in the long-wave limit against a lattice of polarizable
point ions whose dipole fields are summed by the Ewald method. Stability at short
wavelength is not tested: with the 3:7 division of the polarizability used here,
the induced dipoles of point-ion lattice B are unstable there.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfc

PI = np.pi
E2 = 2.0
CHARGE = np.sqrt(E2)


def close(a, b, tol):
    return abs(a - b) <= tol * max(abs(a), abs(b))


def born_charge(mass, volume, eps_inf, w_to, w_lo):
    return np.sqrt(mass * volume * eps_inf * (w_lo**2 - w_to**2) / (4 * PI * E2))


def dipole_fields(volume, offset_fraction, eta_scale):
    """Field at ion i per dipole on sublattice j for a long wave along x.

    Returns 2x2 matrices for longitudinal (x) and transverse (y) dipoles."""
    a = (4 * volume) ** (1 / 3)
    cell = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    recip = 2 * PI * np.linalg.inv(cell).T
    sites = np.array([[0, 0, 0], [1, 1, 1]], float)
    sites[1] *= offset_fraction * a
    eta = eta_scale * np.sqrt(PI) / volume ** (1 / 3)
    q = np.array([1e-4 * 2 * PI / a, 0, 0])
    integers = np.array(list(itertools.product(range(-5, 6), repeat=3)), float)
    lattice, g_vectors = integers @ cell, integers @ recip
    k = g_vectors + q
    k2 = np.sum(k**2, axis=1)
    result = np.zeros((2, 2, 2), complex)
    for i in range(2):
        for j in range(2):
            x = lattice + sites[j] - sites[i]
            r = np.linalg.norm(x, axis=1)
            x, r = x[r > 1e-8], r[r > 1e-8]
            gauss = 2 * eta / np.sqrt(PI) * np.exp(-(eta * r) ** 2)
            b = erfc(eta * r) / r**3 + gauss / r**2
            c = 3 * erfc(eta * r) / r**5 + gauss * (2 * eta**2 + 3 / r**2) / r**2
            phase = np.exp(1j * (x @ q))
            g_phase = np.exp(1j * (g_vectors @ (sites[i] - sites[j])))
            for axis in range(2):
                near = np.sum((c * x[:, axis] ** 2 - b) * phase)
                far = -4 * PI / volume * np.sum(
                    k[:, axis] ** 2 / k2 * np.exp(-k2 / (4 * eta**2)) * g_phase)
                own = 4 * eta**3 / (3 * np.sqrt(PI)) if i == j else 0.0
                result[axis, i, j] = near + far + own
    assert np.max(np.abs(result.imag)) * volume < 1e-5
    return result.real


def optical_frequency(fields, alpha, z_ion, spring, masses):
    """Diagonalize the two-ion dynamical problem with induced dipoles."""
    response = np.linalg.solve(np.eye(2) - fields @ alpha, fields)
    z = np.diag([z_ion, -z_ion])
    stiffness = spring * np.array([[1, -1], [-1, 1]]) - E2 * z @ response @ z
    stiffness = (stiffness + stiffness.T) / 2
    squares = eigh(stiffness, np.diag(masses), eigvals_only=True)
    assert abs(squares[0]) < 1e-4 * squares[1]  # rigid translation is free
    return np.sqrt(squares[1])


def permittivity_from_lattice(transverse, alpha, volume):
    """Apply a unit macroscopic field and sum the resulting dipoles."""
    dipoles = np.linalg.solve(np.eye(2) - alpha @ transverse, alpha @ np.ones(2))
    return 1 + 4 * PI * dipoles.sum() / volume


def polarization_and_field(z_born, eps_inf, volume, shape):
    """Solve P = e Z_B u/V + chi E and E = -4 pi shape P for u = 1."""
    chi = (eps_inf - 1) / (4 * PI)
    matrix = np.array([[1, -chi], [4 * PI * shape, 1]])
    return np.linalg.solve(matrix, [CHARGE * z_born / volume, 0])


# Field inside a uniformly polarized sphere, from its surface charge (P = 1).
cos_t, weight = np.polynomial.legendre.leggauss(100)
phi = np.arange(200) * 2 * PI / 200
ct, ph = np.meshgrid(cos_t, phi, indexing="ij")
st = np.sqrt(1 - ct**2)
surface = np.stack([st * np.cos(ph), st * np.sin(ph), ct], axis=-1)
point = np.array([0.3, 0.0, 0.4])
separation = point - surface
distance = np.linalg.norm(separation, axis=-1)
area = weight[:, None] * 2 * PI / 200
sphere_field = np.sum((area * ct / distance**3)[..., None] * separation, axis=(0, 1))
assert np.allclose(sphere_field, [0, 0, -4 * PI / 3], atol=1e-8)
print(f"Field in polarized sphere, E/(4 pi P) = {sphere_field[2] / (4 * PI):.5f}")

volume = 300.0
masses = np.array([30000.0, 60000.0])
mass = masses.prod() / masses.sum()
print(f"Cell volume V = {volume:.0f} bohr^3")
print(f"Ion masses = {masses[0]:.0f}, {masses[1]:.0f} (unit 2 m_e)")
print(f"Reduced mass M = {mass:.0f} (unit 2 m_e)")

crystals = [("A", "rock-salt", 0.5, 2.5, 1.6e-3, 2.4e-3),
            ("B", "zincblende", 0.25, 10.0, 2.4e-3, 2.6e-3)]
charges = {}
for name, structure, offset, eps_inf, w_to, w_lo in crystals:
    z_b = born_charge(mass, volume, eps_inf, w_to, w_lo)
    z_s = 3 * z_b / (eps_inf + 2)
    z_c = z_b / eps_inf
    eps_0 = eps_inf * w_lo**2 / w_to**2
    charges[name] = (z_b, z_s, z_c)
    assert z_b > z_s > z_c

    # The same Born charge in SI units checks the Rydberg mass and charge units.
    rydberg = const.physical_constants["Rydberg constant times hc in J"][0]
    bohr = const.physical_constants["Bohr radius"][0]
    omega_square_gap = (w_lo**2 - w_to**2) * (rydberg / const.hbar) ** 2
    z_si = np.sqrt(const.epsilon_0 * 2 * const.m_e * mass * volume * bohr**3
                   * eps_inf * omega_square_gap) / const.e
    assert close(z_b, z_si, 1e-7)

    # Static form of the Szigeti charge.
    z_static = np.sqrt(9 * mass * volume * w_to**2 * (eps_0 - eps_inf)
                       / (4 * PI * E2 * (eps_inf + 2) ** 2))
    assert close(z_s, z_static, 1e-10)

    # Charges and frequencies for the three field conditions E = -4 pi L P.
    def eps(w):
        return eps_inf + 4 * PI * E2 * z_b**2 / (mass * volume * (w_to**2 - w**2))

    w_sphere = brentq(lambda w: eps(w) + 2, w_to * (1 + 1e-6), w_lo, xtol=1e-15)
    for shape, z_expected, w_expected in [(0, z_b, w_to), (1 / 3, z_s, w_sphere),
                                          (1, z_c, w_lo)]:
        polarization, field = polarization_and_field(z_b, eps_inf, volume, shape)
        assert close(polarization * volume / CHARGE, z_expected, 1e-10)
        assert close(polarization * volume / CHARGE,
                     z_b / (1 + shape * (eps_inf - 1)), 1e-10)
        w_shape = np.sqrt(w_to**2 - CHARGE * z_b * field / mass)
        assert close(w_shape, w_expected, 1e-8)
    assert close(w_sphere, w_to * np.sqrt((eps_0 + 2) / (eps_inf + 2)), 1e-8)

    # Local spring constant: frequency at zero Lorentz field is the sphere mode.
    spring = mass * w_to**2 + 4 * PI * E2 * z_s**2 * (eps_inf + 2) / (9 * volume)
    assert close(spring, mass * w_sphere**2, 1e-8)

    # Microscopic lattice of polarizable ions.
    fields = dipole_fields(volume, offset, 1.0)
    assert np.allclose(fields * volume, dipole_fields(volume, offset, 1.2) * volume,
                       atol=1e-6)
    longitudinal, transverse = fields
    assert np.allclose(transverse * volume, 4 * PI / 3, atol=1e-4)
    assert np.allclose(longitudinal * volume, -8 * PI / 3, atol=1e-4)
    alpha_total = 3 * volume / (4 * PI) * (eps_inf - 1) / (eps_inf + 2)
    alpha = np.diag([0.3, 0.7]) * alpha_total
    w_to_lattice = optical_frequency(transverse, alpha, z_s, spring, masses)
    w_lo_lattice = optical_frequency(longitudinal, alpha, z_s, spring, masses)
    assert close(w_to_lattice, w_to, 1e-4)
    assert close(w_lo_lattice, w_lo, 1e-4)

    # Displace one ion by a unit length; sum all dipoles at E = 0 and at D = 0.
    moved = np.array([z_s, 0.0])
    z_b_lattice = np.linalg.solve(np.eye(2) - alpha @ transverse, moved).sum()
    z_c_lattice = np.linalg.solve(np.eye(2) - alpha @ longitudinal, moved).sum()
    assert close(z_b_lattice, z_b, 1e-4)
    assert close(z_c_lattice, z_c, 1e-4)

    # Force on a clamped ion per unit macroscopic field must give the same charge.
    local_field = np.linalg.solve(np.eye(2) - transverse @ alpha, np.ones(2))
    assert close(z_s * local_field[0], z_b, 1e-4)

    # Permittivities with clamped and with relaxed ions.
    eps_inf_lattice = permittivity_from_lattice(transverse, alpha, volume)
    relaxed = alpha + np.diag([E2 * z_s**2 / spring, 0])
    eps_0_lattice = permittivity_from_lattice(transverse, relaxed, volume)
    assert close(eps_inf_lattice, eps_inf, 1e-4)
    assert close(eps_0_lattice, eps_0, 1e-4)

    # Sensitivity to the longitudinal frequency.
    step = 1e-5
    slope = (np.log(born_charge(mass, volume, eps_inf, w_to, w_lo * (1 + step)))
             - np.log(born_charge(mass, volume, eps_inf, w_to, w_lo * (1 - step)))
             ) / (2 * step)
    assert close(slope, w_lo**2 / (w_lo**2 - w_to**2), 1e-5)
    z_shifted = born_charge(mass, volume, eps_inf, w_to, 1.01 * w_lo)

    print(f"Crystal {name} ({structure})")
    print(f"  input w_TO = {1e3 * w_to:.2f} mRy, w_LO = {1e3 * w_lo:.2f} mRy")
    print(f"  input eps_inf = {eps_inf:.2f}")
    print(f"  w_LO^2 - w_TO^2 = {1e6 * (w_lo**2 - w_to**2):.3f} mRy^2")
    print(f"  Z_B^2 = {z_b**2:.4f}")
    print(f"  Born charge Z_B = {z_b:.4f} e")
    print(f"  Szigeti charge Z_S = {z_s:.4f} e")
    print(f"  Callen charge Z_C = {z_c:.4f} e")
    print(f"  eps_0 = {eps_0:.4f}; from lattice = {eps_0_lattice:.4f}")
    print(f"  sphere mode w_s = {1e3 * w_sphere:.4f} mRy")
    print(f"  local spring k = {spring:.5f} Ry/bohr^2")
    print(f"  M w_TO^2 = {mass * w_to**2:.5f} Ry/bohr^2")
    print(f"  total polarizability = {alpha_total:.3f} bohr^3")
    print(f"  lattice field/(4 pi P): transverse {transverse[0, 1] * volume / (4 * PI):.5f}")
    print(f"  lattice field/(4 pi P): longitudinal {longitudinal[0, 1] * volume / (4 * PI):.5f}")
    print(f"  lattice w_TO = {1e3 * w_to_lattice:.4f} mRy, w_LO = {1e3 * w_lo_lattice:.4f} mRy")
    print(f"  lattice Z_B = {z_b_lattice:.4f} e, Z_C = {z_c_lattice:.4f} e")
    print(f"  d ln Z_B / d ln w_LO = {slope:.3f}")
    print(f"  Z_B if w_LO is 1% higher = {z_shifted:.4f} e ({100 * (z_shifted / z_b - 1):.2f}% up)")

# Crystal B has the larger Born charge but the smaller Szigeti and Callen charges.
assert charges["B"][0] > charges["A"][0]
assert charges["B"][1] < charges["A"][1] and charges["B"][2] < charges["A"][2]
for label, index in [("Born", 0), ("Szigeti", 1), ("Callen", 2)]:
    print(f"Ratio B/A of {label} charges = {charges['B'][index] / charges['A'][index]:.4f}")
print("all good")
```

It prints:

```
Field in polarized sphere, E/(4 pi P) = -0.33333
Cell volume V = 300 bohr^3
Ion masses = 30000, 60000 (unit 2 m_e)
Reduced mass M = 20000 (unit 2 m_e)
Crystal A (rock-salt)
  input w_TO = 1.60 mRy, w_LO = 2.40 mRy
  input eps_inf = 2.50
  w_LO^2 - w_TO^2 = 3.200 mRy^2
  Z_B^2 = 1.9099
  Born charge Z_B = 1.3820 e
  Szigeti charge Z_S = 0.9213 e
  Callen charge Z_C = 0.5528 e
  eps_0 = 5.6250; from lattice = 5.6250
  sphere mode w_s = 2.0827 mRy
  local spring k = 0.08676 Ry/bohr^2
  M w_TO^2 = 0.05120 Ry/bohr^2
  total polarizability = 23.873 bohr^3
  lattice field/(4 pi P): transverse 0.33333
  lattice field/(4 pi P): longitudinal -0.66667
  lattice w_TO = 1.6000 mRy, w_LO = 2.4000 mRy
  lattice Z_B = 1.3820 e, Z_C = 0.5528 e
  d ln Z_B / d ln w_LO = 1.800
  Z_B if w_LO is 1% higher = 1.4068 e (1.79% up)
Crystal B (zincblende)
  input w_TO = 2.40 mRy, w_LO = 2.60 mRy
  input eps_inf = 10.00
  w_LO^2 - w_TO^2 = 1.000 mRy^2
  Z_B^2 = 2.3873
  Born charge Z_B = 1.5451 e
  Szigeti charge Z_S = 0.3863 e
  Callen charge Z_C = 0.1545 e
  eps_0 = 11.7361; from lattice = 11.7361
  sphere mode w_s = 2.5677 mRy
  local spring k = 0.13187 Ry/bohr^2
  M w_TO^2 = 0.11520 Ry/bohr^2
  total polarizability = 53.715 bohr^3
  lattice field/(4 pi P): transverse 0.33333
  lattice field/(4 pi P): longitudinal -0.66667
  lattice w_TO = 2.4000 mRy, w_LO = 2.6000 mRy
  lattice Z_B = 1.5451 e, Z_C = 0.1545 e
  d ln Z_B / d ln w_LO = 6.760
  Z_B if w_LO is 1% higher = 1.6467 e (6.58% up)
Ratio B/A of Born charges = 1.1180
Ratio B/A of Szigeti charges = 0.4193
Ratio B/A of Callen charges = 0.2795
all good
```
